# Flerovium's quasi-closed 7p1/2 shell and copernicium's 6d5/2 ionization: verification in Python

```python
# Result under test: in Dirac-Coulomb Hartree-Fock theory the ground state of
# flerovium is nearly pure 7p1/2^2, and copernicium loses a 6d5/2 electron
# first, whereas Zn, Cd and Hg lose an ns electron first.
# Symbols: kappa = -1,1,-2,2,-3,3,-4 for s1/2,p1/2,p3/2,d3/2,d5/2,f5/2,f7/2;
# P, Q = large and small radial functions; c = speed of light (atomic units).
# Grid functions carry the square root of the quadrature weight.
# Open shells are configuration averages; no Breit, QED or correlation terms.
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.linalg import eigh, solve_triangular
from scipy.special import erf
from sympy import Rational
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf as pyscf_scf

EV = physical_constants["Hartree energy in eV"][0]
BOHR_FM = physical_constants["Bohr radius"][0] * 1e15
C = 1 / fine_structure
C_NR = 30 * C                       # practical nonrelativistic limit
STEP = 0.08
r = np.exp(np.arange(np.log(2e-6), np.log(50.0), STEP))
root_w = np.sqrt(STEP * r)


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


@lru_cache(None)
def coulomb_kernel(k):
    """r_<^k / r_>^(k+1); the diagonal repairs the trapezoid rule at the cusp."""
    low, high = np.minimum.outer(r, r), np.maximum.outer(r, r)
    kernel = (low / high) ** k / high
    kernel[np.diag_indices(len(r))] *= 1 - STEP * (2 * k + 1) / 12
    return kernel


@lru_cache(None)
def exchange_kernel(ka, kb):
    half = Rational(1, 2)
    ja, jb = abs(ka) - half, abs(kb) - half
    total = np.zeros((len(r), len(r)))
    for k in range(abs(abs(ka) - abs(kb)), abs(ka) + abs(kb)):
        if (orbital_l(ka) + orbital_l(kb) + k) % 2 == 0:
            total += float(wigner_3j(ja, k, jb, half, 0, -half)) ** 2 * coulomb_kernel(k)
    return total


def make_basis(exponents):
    """Orthonormal large and small Gaussian spaces in kinetic balance."""
    basis = {}
    for kappa, zeta in exponents.items():
        l = orbital_l(kappa)
        f = root_w[:, None] * r[:, None] ** (l + 1) * np.exp(-np.outer(r * r, zeta))
        f /= np.linalg.norm(f, axis=0)
        df = ((l + 1 + kappa) / r[:, None] - 2 * np.outer(r, zeta)) * f
        large, tri = np.linalg.qr(f)
        d_large = solve_triangular(tri, df.T, trans="T").T
        small = np.linalg.qr(d_large)[0]
        basis[kappa] = (large, small, small.T @ d_large)
    return basis


def tempered_basis(ratio):
    counts = {-1: 29, 1: 29, -2: 24, 2: 21, -3: 21, 3: 19, -4: 19}
    stretch = np.log(2.1) / np.log(ratio)
    return make_basis({k: 0.02 * ratio ** np.arange(int(round(n * stretch)))
                       for k, n in counts.items()})


def local_matrix(block, potential):
    large, small, _ = block
    n = large.shape[1]
    out = np.zeros((2 * n, 2 * n))
    out[:n, :n] = large.T @ (potential[:, None] * large)
    out[n:, n:] = small.T @ (potential[:, None] * small)
    return out


def one_electron(basis, charge, mass, c):
    potential = -charge / r
    if mass:                        # Gaussian nucleus, radius from mass number
        rms = (0.836 * mass ** (1 / 3) + 0.570) / BOHR_FM
        potential = potential * erf(np.sqrt(1.5) * r / rms)
    result = {}
    for kappa, block in basis.items():
        n = block[0].shape[1]
        h = local_matrix(block, potential)
        h[n:, :n] += c * block[2]
        h[:n, n:] += c * block[2].T
        h[n:, n:] -= 2 * c * c * np.eye(n)
        result[kappa] = h
    return result


def mean_field(basis, orbitals, targets):
    """Direct minus exchange operator of the given shells."""
    density = sum((p * p + q * q) @ occ for p, q, occ in orbitals.values())
    direct = coulomb_kernel(0) @ density
    gamma = {k: ((p * occ) @ p.T, (p * occ) @ q.T, (q * occ) @ q.T)
             for k, (p, q, occ) in orbitals.items()}
    result = {}
    for ka in targets:
        large, small, _ = basis[ka]
        n = large.shape[1]
        x = [np.zeros((len(r), len(r))) for _ in range(3)]
        for kb, parts in gamma.items():
            kernel = exchange_kernel(ka, kb)
            for i in range(3):
                x[i] += kernel * parts[i]
        v = local_matrix(basis[ka], direct)
        cross = large.T @ x[1] @ small
        v[:n, :n] -= large.T @ x[0] @ large
        v[n:, n:] -= small.T @ x[2] @ small
        v[:n, n:] -= cross
        v[n:, :n] -= cross.T
        result[ka] = v
    return result


def solve_atom(charge, mass, closed, basis, c=C, open_kappas=(), q=0, start=None):
    """Average-of-configuration SCF; the open spinor lies above the closed ones."""
    kappas = [k for k in basis if closed.get(k, 0) or k in open_kappas]
    h = one_electron({k: basis[k] for k in kappas}, charge, mass, c)
    size = sum(2 * abs(k) for k in open_kappas)
    fill = q / size if size else 0.0
    pair = (q - 1) / (size - 1) if size else 0.0
    if start is None:
        electrons = q + sum(2 * abs(k) * n for k, n in closed.items())
        x = r * charge ** (1 / 3) / 0.8853
        screen = (electrons - 1) * (1 - 1 / (1 + 0.53625 * x) ** 2) / r
        fock = {k: h[k] + local_matrix(basis[k], screen) for k in kappas}
    else:
        fock = start
    history, first_energy = [], None
    for _ in range(80):
        vec, orb = {}, {}
        for k in kappas:
            large, small, _ = basis[k]
            n = large.shape[1]
            m = closed.get(k, 0) + (k in open_kappas)
            v = eigh(fock[k])[1][:, n:n + m]
            occ = np.full(m, 2.0 * abs(k))
            if k in open_kappas:
                occ[-1] *= fill
            vec[k], orb[k] = v, (large @ v[:n], small @ v[n:], occ)
        field = mean_field(basis, orb, kappas)
        new = {k: h[k] + field[k] for k in kappas}
        energy = sum(0.5 * orb[k][2] @ np.sum(vec[k] * ((h[k] + new[k]) @ vec[k]), axis=0)
                     for k in kappas)
        open_value = {}
        if size:
            shell = {k: (orb[k][0][:, -1:], orb[k][1][:, -1:], np.array([2.0 * abs(k)]))
                     for k in open_kappas}
            full = mean_field(basis, shell, open_kappas)
            for k in open_kappas:
                a, core = vec[k][:, -1], vec[k][:, :-1]
                open_value[k] = a @ full[k] @ a
                u = (pair - fill) * (full[k] @ a)
                own = a @ u
                energy += 0.5 * fill * 2 * abs(k) * own
                t = u - own * a - core @ (core.T @ u) / (1 - fill)
                new[k] = new[k] + np.outer(a, t) + np.outer(t, a) + own * np.outer(a, a)
                field[k] = field[k] + (pair - fill) * full[k]
        if first_energy is None:
            first_energy = energy
        errors = []
        for k in kappas:
            d = (vec[k] * orb[k][2]) @ vec[k].T
            fd = new[k] @ d
            errors.append((fd - fd.T).ravel())
        error = np.concatenate(errors)
        if np.max(np.abs(error)) < 3e-5:
            break
        history = (history + [(new, error, np.linalg.norm(error))])[-8:]
        unit = np.array([e / size_e for _, e, size_e in history])
        inverse = np.array([1 / size_e for _, _, size_e in history])
        weights = np.linalg.lstsq(unit @ unit.T, inverse, rcond=1e-12)[0] * inverse
        weights /= weights.sum()
        fock = {k: sum(w * item[0][k] for w, item in zip(weights, history)) for k in kappas}
    else:
        raise AssertionError("SCF did not converge for Z=%d" % charge)
    eps = {k: np.sum(vec[k] * (new[k] @ vec[k]), axis=0) for k in kappas}
    return SimpleNamespace(energy=energy, first_energy=first_energy, eps=eps, orb=orb,
                           fock=new, field=field, open_value=open_value, pair=pair)


def mean_radius(atom, kappa):
    p, q, _ = atom.orb[kappa]
    return np.sum((p[:, -1] ** 2 + q[:, -1] ** 2) * r)


def closed_shells(ns, np_, nd, nf):
    return {-1: ns, 1: np_, -2: np_, 2: nd, -3: nd, 3: nf, -4: nf}


# Angular spinors of p1/2 (two) and p3/2 (four) on a quadrature sphere.
nodes, node_weights = np.polynomial.legendre.leggauss(6)
phi = 2 * np.pi * np.arange(8) / 8
cos_t, phi_t = [a.ravel() for a in np.meshgrid(nodes, phi, indexing="ij")]
sphere_w = np.repeat(node_weights, 8) * 2 * np.pi / 8
sin_t = np.sqrt(1 - cos_t ** 2)
yp = -np.sqrt(3 / (8 * np.pi)) * sin_t * np.exp(1j * phi_t)
y0 = np.sqrt(3 / (4 * np.pi)) * cos_t + 0j
ym = np.sqrt(3 / (8 * np.pi)) * sin_t * np.exp(-1j * phi_t)
s1, s2, zero = np.sqrt(1 / 3), np.sqrt(2 / 3), 0 * y0
spinors = np.array([[-s1 * y0, s2 * yp], [-s2 * ym, s1 * y0], [yp, zero],
                    [s2 * y0, s1 * yp], [s1 * ym, s2 * y0], [zero, ym]])
overlap = np.einsum("asx,bsx,x->ab", spinors.conj(), spinors, sphere_w)
assert np.allclose(overlap, np.eye(6), atol=1e-12)
sigma_parts = np.abs(np.einsum("asx,sx,x->a", spinors.conj(), np.array([y0, zero]), sphere_w)) ** 2
sigma_upper = sigma_parts[2:].sum()
assert abs(sigma_upper - 2 / 3) < 1e-12
directions = np.array([sin_t * np.cos(phi_t), sin_t * np.sin(phi_t), cos_t])
cosine = directions.T @ directions
pair_density = np.einsum("asx,bsx,x->abx", spinors.conj(), spinors, sphere_w)
angular = {k: np.einsum("acx,xy,bdy->acbd", pair_density, poly, pair_density, optimize=True)
           for k, poly in ((0, np.ones_like(cosine)), (2, 1.5 * cosine ** 2 - 0.5))}
kind = np.array([0, 0, 1, 1, 1, 1])


def p2_levels(atom):
    """All 15 determinants of np^2, compared with the two-by-two J=0 matrix."""
    keys = (1, -2)
    e = np.array([atom.eps[k][-1] - atom.pair * atom.open_value[k] for k in keys])
    p = np.array([atom.orb[k][0][:, -1] for k in keys])
    s = np.array([atom.orb[k][1][:, -1] for k in keys])
    rho = np.einsum("ai,bi->abi", p, p) + np.einsum("ai,bi->abi", s, s)
    radial = {k: np.einsum("abi,ij,cdj->abcd", rho, coulomb_kernel(k), rho, optimize=True)
              for k in (0, 2)}
    two = sum(radial[k][np.ix_(kind, kind, kind, kind)] * angular[k] for k in (0, 2))
    pairs = [(i, j) for i in range(6) for j in range(i + 1, 6)]
    ham = np.array([[two[i, k, j, l] - two[i, l, j, k]
                     + (e[kind[i]] + e[kind[j]]) * ((i, j) == (k, l))
                     for k, l in pairs] for i, j in pairs])
    levels, states = np.linalg.eigh(ham)
    weight = abs(states[0, 0]) ** 2
    coupling = np.sqrt(8) / 10 * radial[2][0, 1, 0, 1]
    small = np.array([[2 * e[0] + radial[0][0, 0, 0, 0], coupling],
                      [coupling, 2 * e[1] + radial[0][1, 1, 1, 1] + radial[2][1, 1, 1, 1] / 5]])
    root, mix = np.linalg.eigh(small)
    assert abs(root[0] - levels[0]) < 1e-8 and abs(mix[0, 0] ** 2 - weight) < 1e-5
    whole = sum(2 * abs(k) * atom.open_value[k] for k in keys)
    assert abs(levels.mean() - (2 * e[0] + 4 * e[1]) / 3 - whole / 30) < 1e-7
    return weight, coupling, levels[1] - levels[0]


# Independent four-component calculation of a ten-electron zinc ion.
exp_s, exp_p = 4.0 * 3.5 ** np.arange(8), 5.0 * 3.0 ** np.arange(5)
shell_list = [[0, [float(z), 1.0]] for z in exp_s] + [[1, [float(z), 1.0]] for z in exp_p]
mol = gto.M(atom="Zn 0 0 0", charge=20, basis={"Zn": shell_list}, verbose=0)
reference = pyscf_scf.DHF(mol)
reference.init_guess = "1e"
reference.conv_tol = 1e-8
reference_energy = reference.kernel()
assert reference.converged
ion_basis = make_basis({-1: exp_s, 1: exp_p, -2: exp_p})
ion10 = solve_atom(30, None, {-1: 2, 1: 1, -2: 1}, ion_basis)
own_eps = np.sort(np.concatenate([np.repeat(v, 2 * abs(k)) for k, v in ion10.eps.items()]))
ref_eps = np.sort(reference.mo_energy[reference.mo_occ > 0])
energy_gap = abs(ion10.energy - reference_energy)
eps_gap = np.max(np.abs(own_eps - ref_eps))
assert energy_gap < 1e-3 and eps_gap < 5e-4

basis = tempered_basis(2.1)
print("Zn20+ check, total energy difference: %.1e hartree" % energy_gap)
print("Zn20+ check, largest spinor difference: %.1e hartree" % eps_gap)

# Group 14: configuration average of np^2.
cores = {"C": (6, 12, 2, (2, 0, 0, 0)), "Si": (14, 28, 3, (3, 1, 0, 0)),
         "Ge": (32, 74, 4, (4, 2, 1, 0)), "Sn": (50, 120, 5, (5, 3, 2, 0)),
         "Pb": (82, 208, 6, (6, 4, 3, 1)), "Fl": (114, 289, 7, (7, 5, 4, 2))}
print("Group 14, np^2 average; energies in eV")
group14, weights14, splits = {}, [], []
for name, (z, mass, n, shells) in cores.items():
    atom = solve_atom(z, mass, closed_shells(*shells), basis, open_kappas=(1, -2), q=2)
    weight, coupling, gap = p2_levels(atom)
    low, high = atom.eps[1][-1] * EV, atom.eps[-2][-1] * EV
    group14[name] = atom
    weights14.append(weight)
    splits.append(high - low)
    print("%s %dp1/2 %.3f, %dp3/2 %.3f, splitting %.4f" % (name, n, low, n, high, high - low))
    print("   J=0 coupling %.3f, p1/2^2 weight %.4f, first excitation %.4f"
          % (coupling * EV, weight, gap * EV))
assert abs(weights14[0] - 2 / 3) < 0.01 and weights14[-1] > 0.95
assert np.all(np.diff(weights14) > 0) and np.all(np.diff(splits) > 0)
print("p3/2 share of a p-sigma spin-orbital: %.4f" % sigma_upper)
print("Fl cost of p-sigma per electron: %.3f eV" % (sigma_upper * splits[-1]))
for name in ("Pb", "Fl"):
    z, mass, n, shells = cores[name]
    filled = closed_shells(*shells)
    filled[1] += 1
    atom = solve_atom(z, mass, filled, basis)
    print("%s closed %dp1/2^2: spinor energy %.3f eV" % (name, n, atom.eps[1][-1] * EV))


def ionize(neutral, z, mass, closed, kappa, c=C):
    """Relaxed one-hole energy; the unrelaxed value must equal minus epsilon."""
    left = dict(closed)
    left[kappa] -= 1
    ion = solve_atom(z, mass, left, basis, c, (kappa,), 2 * abs(kappa) - 1, neutral.fock)
    assert abs(ion.first_energy - neutral.energy + neutral.eps[kappa][-1]) < 1e-4
    assert ion.energy < ion.first_energy
    return (ion.energy - neutral.energy) * EV


metals = {"Zn": (30, 64, 4, (4, 2, 1, 0)), "Cd": (48, 114, 5, (5, 3, 2, 0)),
          "Hg": (80, 202, 6, (6, 4, 3, 1)), "Cn": (112, 285, 7, (7, 5, 4, 2))}
print("Group 12, closed shells; energies in eV")
for name, (z, mass, n, shells) in metals.items():
    closed = closed_shells(*shells)
    neutral = solve_atom(z, mass, closed, basis)
    i_s = ionize(neutral, z, mass, closed, -1)
    i_d = ionize(neutral, z, mass, closed, -3)
    es, e3, e5 = [neutral.eps[k][-1] * EV for k in (-1, 2, -3)]
    print("%s %ds %.3f, %dd3/2 %.3f, %dd5/2 %.3f" % (name, n, es, n - 1, e3, n - 1, e5))
    print("   relaxed ionization: s %.3f, d5/2 %.3f" % (i_s, i_d))
    assert (i_d < i_s) == (name == "Cn")
cn, cn_closed = neutral, closed
i_d3 = ionize(cn, 112, 285, cn_closed, 2)
print("Cn relaxed d3/2 ionization: %.3f eV" % i_d3)
print("Cn weighted mean d ionization: %.3f eV" % ((6 * i_d + 4 * i_d3) / 10))

dense = solve_atom(112, 285, cn_closed, tempered_basis(1.9))
basis_change = max(abs(dense.eps[k][-1] - cn.eps[k][-1]) for k in (-1, 2, -3)) * EV
assert basis_change < 0.01
print("Cn valence change in denser basis: %.1e eV" % basis_change)

# Nonrelativistic limit and relativistic motion in its frozen field.
cn_nr = solve_atom(112, 285, cn_closed, basis, C_NR)
fl_nr = solve_atom(114, 289, closed_shells(7, 5, 4, 2), basis, C_NR, (1, -2), 2)
assert abs(cn_nr.eps[2][-1] - cn_nr.eps[-3][-1]) * EV < 0.02
assert abs(fl_nr.eps[1][-1] - fl_nr.eps[-2][-1]) * EV < 0.02
nr_s = ionize(cn_nr, 112, 285, cn_closed, -1, C_NR)
nr_d = ionize(cn_nr, 112, 285, cn_closed, -3, C_NR)
assert nr_s < nr_d
print("Cn nonrelativistic ionization: s %.3f, d %.3f eV" % (nr_s, nr_d))
print("Energies in eV: nonrelativistic / frozen field / full")
print("and mean radii in bohr: nonrelativistic / full")
frozen = {}
for label, z, mass, nr, full_atom, kappa in (
        ("Cn 7s", 112, 285, cn_nr, cn, -1), ("Cn 6d3/2", 112, 285, cn_nr, cn, 2),
        ("Cn 6d5/2", 112, 285, cn_nr, cn, -3),
        ("Fl 7p1/2", 114, 289, fl_nr, group14["Fl"], 1),
        ("Fl 7p3/2", 114, 289, fl_nr, group14["Fl"], -2)):
    h_rel = one_electron({kappa: basis[kappa]}, z, mass, C)[kappa]
    index = basis[kappa][0].shape[1] + len(nr.eps[kappa]) - 1
    value = eigh(h_rel + nr.field[kappa], eigvals_only=True)[index]
    frozen[label] = (nr.eps[kappa][-1], value, full_atom.eps[kappa][-1])
    print("%s: %.3f / %.3f / %.3f; r %.3f / %.3f"
          % ((label,) + tuple(x * EV for x in frozen[label])
             + (mean_radius(nr, kappa), mean_radius(full_atom, kappa))))
assert frozen["Cn 7s"][1] < frozen["Cn 7s"][0]          # direct stabilization
assert frozen["Fl 7p1/2"][1] < frozen["Fl 7p1/2"][0]    # direct stabilization
assert frozen["Cn 6d5/2"][2] > frozen["Cn 6d5/2"][1]    # indirect destabilization
print("verified")
```

Output:

```
Zn20+ check, total energy difference: 2.8e-05 hartree
Zn20+ check, largest spinor difference: 6.6e-06 hartree
Group 14, np^2 average; energies in eV
C 2p1/2 -11.073, 2p3/2 -11.065, splitting 0.0079
   J=0 coupling 1.837, p1/2^2 weight 0.6683, first excitation 0.0024
Si 3p1/2 -7.594, 3p3/2 -7.563, splitting 0.0312
   J=0 coupling 1.256, p1/2^2 weight 0.6759, first excitation 0.0101
Ge 4p1/2 -7.417, 4p3/2 -7.236, splitting 0.1810
   J=0 coupling 1.234, p1/2^2 weight 0.7182, first excitation 0.0650
Sn 5p1/2 -7.008, 5p3/2 -6.568, splitting 0.4400
   J=0 coupling 1.123, p1/2^2 weight 0.7889, first excitation 0.1863
Pb 6p1/2 -7.486, 6p3/2 -5.984, splitting 1.5019
   J=0 coupling 1.077, p1/2^2 weight 0.9252, first excitation 0.8600
Fl 7p1/2 -9.673, 7p3/2 -5.014, splitting 4.6588
   J=0 coupling 0.855, p1/2^2 weight 0.9914, first excitation 3.2672
p3/2 share of a p-sigma spin-orbital: 0.6667
Fl cost of p-sigma per electron: 3.106 eV
Pb closed 6p1/2^2: spinor energy -6.906 eV
Fl closed 7p1/2^2: spinor energy -8.504 eV
Group 12, closed shells; energies in eV
Zn 4s -8.126, 3d3/2 -20.977, 3d5/2 -20.537
   relaxed ionization: s 7.792, d5/2 14.544
Cd 5s -7.658, 4d3/2 -20.088, 4d5/2 -19.290
   relaxed ionization: s 7.354, d5/2 16.110
Hg 6s -8.926, 5d3/2 -17.689, 5d5/2 -15.637
   relaxed ionization: s 8.547, d5/2 13.305
Cn 7s -12.275, 6d3/2 -15.314, 6d5/2 -12.030
   relaxed ionization: s 11.665, d5/2 10.441
Cn relaxed d3/2 ionization: 13.337 eV
Cn weighted mean d ionization: 11.599 eV
Cn valence change in denser basis: 3.5e-03 eV
Cn nonrelativistic ionization: s 6.241, d 16.793 eV
Energies in eV: nonrelativistic / frozen field / full
and mean radii in bohr: nonrelativistic / full
Cn 7s: -6.482 / -14.605 / -12.275; r 3.643 / 2.499
Cn 6d3/2: -18.940 / -26.068 / -15.314; r 1.637 / 1.643
Cn 6d5/2: -18.936 / -21.938 / -12.030; r 1.637 / 1.795
Fl 7p1/2: -6.174 / -15.073 / -9.673; r 3.746 / 2.728
Fl 7p3/2: -6.172 / -7.435 / -5.014; r 3.746 / 3.964
verified
```
